\section*{Four-valley piezoresistance in degenerate n-type germanium: a problem with margin comments}

\subsection*{Problem}

A crystal of n-type Ge holds $n = 10^{19}\ \mathrm{cm^{-3}}$ conduction electrons at both 300 K and 77 K. A uniaxial stress $X$, positive in tension, acts along [111]. Find

(a) the longitudinal piezoresistance coefficient $\pi=(1/\rho_0)\,d\rho_\parallel/dX$ at $X=0$, at both temperatures;

(b) its limit for $T\to0$ at fixed $n$;

(c) $\rho_\parallel/\rho_0$ and $\rho_\perp/\rho_0$ when all electrons sit in the valley whose axis lies along the stress;

(d) whether a compression of 3 GPa brings $\rho_\parallel$ at 300 K to that end value.

\textbf{Data.} The shear stiffness is $C_{44}=67$ GPa (compiled value, R{\aa}sander 2015), used at both temperatures and at every stress. The rest is an assumed model: four equivalent parabolic valleys with axes along $\langle111\rangle$, masses $m_l=1.6\,m_e$ along the axis and $m_t=0.08\,m_e$ across it, and a shear deformation potential $\Xi_u=16$ eV. Electrons scatter within their valley, with a scalar $\tau=AE^{-1/2}$. Here $E$ is counted from the edge of that valley, and $A$ does not depend on stress. All results below are those of this model.

\textbf{Notation.} $\kappa=m_l/m_t=20$; $\eta_i$ is the Fermi level above the edge of valley $i$, divided by $kT$; $\eta$ is its value without stress; $F_j$ is the Fermi--Dirac integral with prefactor $1/\Gamma(j+1)$; $L(\eta)=\ln(1+e^{\eta})$. Valley 1 is the [111] valley.

\subsection*{Solution, comment by comment}

\paragraph{At ``the conductivity of one valley''.}
The Boltzmann equation gives, with the inverse mass tensor $M_i^{-1}$ and the density of states $D\propto E^{1/2}$,
\begin{equation}
\sigma_i=\frac{2e^2}{3}\,M_i^{-1}\int_0^\infty D(E)\,E\,\tau(E)\left(-\frac{\partial f}{\partial E}\right)dE .
\end{equation}
The powers of $E$ combine to $E^{1/2}\,E\,E^{-1/2}=E$. One integration by parts leaves $\int_0^\infty f\,dE=kT\,L(\eta_i)$, so
\begin{equation}
\sigma_i = c(T)\,M_i^{-1}L(\eta_i),
\label{sig}
\end{equation}
with the same $c(T)$ in every valley.

\paragraph{At ``the valleys shift''.}
The stress has shear components $X/3$, hence tensor shear strains $\varepsilon_{xy}=\varepsilon_{yz}=\varepsilon_{zx}=X/(6C_{44})$. A valley with unit axis $\hat a$ moves by $\Xi_u\,\hat a\cdot\varepsilon\cdot\hat a$ plus a part common to all. The diagonal strains are equal and also act alike on all valleys. The shear strains contribute $2\varepsilon_{xy}$ for [111] and $-\tfrac23\varepsilon_{xy}$ for each other axis. Relative to the mean edge,
\begin{equation}
\delta E_1=\frac{\Xi_uX}{3C_{44}},\qquad
\delta E_{2,3,4}=-\frac{\Xi_uX}{9C_{44}} .
\label{shift}
\end{equation}

\paragraph{At ``the Fermi level stays at its place''.}
Each valley holds $N_vF_{1/2}(\eta_i)$ electrons, with $N_v=2(m_dkT/2\pi\hbar^2)^{3/2}$ and $m_d=(m_lm_t^2)^{1/3}$. At $X=0$ the derivative $F_{-1/2}(\eta)$ is the same in all four, so a fixed $n$ demands $\sum_i\delta\eta_i=0$ to first order. The Fermi level therefore follows the mean edge, and $\delta\eta_i=-\delta E_i/kT$.

\paragraph{At ``$1/kT$ is multiplied by a factor''.}
By (\ref{sig}), the relative change of $\sigma_i$ is $g\,\delta\eta_i$ with
\begin{equation}
g(\eta)=\frac{d\ln L}{d\eta}=\frac{1}{(1+e^{-\eta})\ln(1+e^{\eta})} .
\end{equation}
Along [111] the inverse mass is $1/m_l$ in valley 1. In the others the axis makes an angle of cosine $1/3$ with the stress, which gives $(1+8\kappa)/(9m_l)$. The four add up to $4(2\kappa+1)/(3m_l)$. Weighting the $\delta\eta_i$ with these inverse masses, and using $\delta\rho/\rho=-\delta\sigma/\sigma$, one finds
\begin{equation}
\pi=-\frac{2\,\Xi_u}{9\,C_{44}}\;\frac{\kappa-1}{2\kappa+1}\;\frac{g(\eta)}{kT} .
\label{pi}
\end{equation}

\paragraph{At ``insert the numbers'' (a).}
The level $\eta$ follows from $F_{1/2}(\eta)=n/(4N_v)$. The row $\pi_{g=1}$ is (\ref{pi}) with $g=1$, the nondegenerate value.

\begin{center}
\begin{tabular}{lcc}
 & 300 K & 77 K\\
$N_v$ ($\mathrm{cm^{-3}}$) & $2.54 \times 10^{18}$ & $3.30 \times 10^{17}$\\
$n/(4N_v)$ & $0.985$ & $7.57$\\
$\eta$ & $0.328$ & $4.47$\\
$g$ & $0.668$ & $0.221$\\
$\pi_{g=1}$ ($\mathrm{GPa^{-1}}$) & $-0.951$ & $-3.71$\\
$\pi$ ($\mathrm{GPa^{-1}}$) & $-0.635$ & $-0.818$
\end{tabular}
\end{center}

Cooling from 300 K to 77 K multiplies $\pi$ by 1.29, whereas $1/kT$ alone would give 3.90.

\paragraph{At ``why not count electrons?''}
The relative change of the valley population is $(F_{-1/2}/F_{1/2})\,\delta\eta_i$. At 77 K this factor is 0.307, against $g=0.221$. The difference is the mobility: it varies as $L/F_{1/2}$, and it drops as the valley fills because $\tau$ falls with energy. For strong degeneracy the population goes as $E_F^{3/2}$ and the conductivity as $E_F$, so the logarithmic derivatives are $3/(2E_F)$ and $1/E_F$.

\paragraph{At ``independent of temperature'' (b).}
For $\eta\to\infty$, $g\to1/\eta$, so $g/kT\to1/E_F$. At fixed $n$ the Fermi energy tends to
\begin{equation}
E_{F0}=\frac{\hbar^2}{2m_d}\left(\frac{3\pi^2n}{4}\right)^{2/3}=30.9\ \mathrm{meV},
\end{equation}
where $n/4$ is the population of one valley. Putting $1/E_{F0}$ for $g/kT$ in (\ref{pi}) gives $\pi\to -0.795\ \mathrm{GPa^{-1}}$. The value at 77 K differs from this limit by less than one twentieth.

\paragraph{At ``complete transfer'' (c).}
With $\Xi_u>0$, (\ref{shift}) lowers valley 1 for $X<0$, so the transfer needs compression. At its end valley 1 holds all $n$ electrons, and its level $\eta_s$ obeys $F_{1/2}(\eta_s)=4F_{1/2}(\eta)$. The conductivity is then $c\,L(\eta_s)/m_l$ along the stress and $\kappa$ times that across it. Without stress it is $4(2\kappa+1)\,c\,L(\eta)/(3m_l)$ in every direction. Hence
\begin{equation}
\frac{\rho_\parallel}{\rho_0}=\frac{2\kappa+1}{3}\,s,\qquad
\frac{\rho_\perp}{\rho_0}=\frac{2\kappa+1}{3\kappa}\,s,\qquad
s=\frac{4L(\eta)}{L(\eta_s)} .
\label{sat}
\end{equation}

\paragraph{At ``when intravalley mobilities are unchanged''.}
The factor $s$ is the mobility at $\eta$ divided by that at $\eta_s$. In the nondegenerate limit $L$ and $F_{1/2}$ both tend to $e^\eta$, and $s\to1$. The ratios are then 13.7 and 0.683. The present crystal does not meet that condition:

\begin{center}
\begin{tabular}{lcc}
 & 300 K & 77 K\\
$\eta_s$ & $2.69$ & $11.7$\\
$s$ & $1.26$ & $1.54$\\
$\rho_\parallel/\rho_0$ & $17.2$ & $21.0$\\
$\rho_\perp/\rho_0$ & $0.862$ & $1.05$
\end{tabular}
\end{center}

The transverse resistivity ends below $\rho_0$ at 300 K but above it at 77 K. The degenerate limit shows why. There $L(\eta)\to\eta$ and $\eta_s\to4^{2/3}\eta$, so $s\to4^{1/3}$. Since $(2\kappa+1)/(3\kappa)>2/3$, the transverse ratio exceeds $\tfrac23\,4^{1/3}$, whose cube is $32/27$. In that limit it is above 1 for any $\kappa$.

\paragraph{At ``high stress'' (d).}
By (\ref{shift}), a compression $P=-X$ puts the three other edges above that of valley 1 by
\begin{equation}
\Delta=\frac{4\,\Xi_uP}{9\,C_{44}}=318\ \mathrm{meV}\quad\text{at } P=3\ \mathrm{GPa}.
\end{equation}
With $\delta=\Delta/kT$, the level $\eta_1$ solves $F_{1/2}(\eta_1)+3F_{1/2}(\eta_1-\delta)=4F_{1/2}(\eta)$, and
\begin{equation}
\frac{\rho_\parallel}{\rho_0}=\frac{4(2\kappa+1)\,L(\eta)}{3L(\eta_1)+(1+8\kappa)\,L(\eta_1-\delta)} .
\end{equation}
At 300 K this gives 17.2, which is 0.12 per cent below the end value in (\ref{sat}). The stated compression thus brings $\rho_\parallel$ to within one per cent of saturation.